# A thermal rotator turns heat flow without changing heat capacity

**An unchanged decay time**

A plate of radius 5 mm has its edge held at a fixed temperature. Its slowest temperature pattern with one hot side and one cold side decays exponentially, with a time constant of 200.68 ms. Now a ring between radii 1.0 mm and 2.391 mm is replaced by a medium whose conductivity is 70.70 W/(m K) in one direction and 2.772 W/(m K) in the perpendicular one, where the bare plate had 14.00 in all directions. The core inside the ring then carries heat at 90° to its former direction, yet the decay time is still 200.68 ms. If the heat capacity of the ring alone is raised by half, the time becomes 235.21 ms.

Why does such a strong change of conductivity leave the timing untouched, and why does it call for no change of heat capacity?

**Start with a rigid turn**

Let the plate be thin, with no temperature variation through its thickness, and let it obey Fourier's law. Its conductivity is $k_0$ and its heat capacity per volume is $C_0$, both uniform. The temperature $T(r,\theta,t)$, measured from a reference value, satisfies

$$C_0\,\partial_t T=k_0\nabla^2T .$$

Turning the whole field by a constant angle $\theta_0$ gives $T(r,\theta-\theta_0,t)$. Positive angles are anticlockwise. An isotropic plate has no preferred direction, so this is again a solution with the same $k_0$ and $C_0$.

A rotator turns the core and leaves the exterior alone. The angle must therefore depend on radius:

$$T'(r,\theta,t)=T(r,\phi,t),\qquad \phi=\theta-g(r),$$

with $g=\theta_0$ for $r\le a$ and $g=0$ for $r\ge b$. I take $g$ continuous and piecewise smooth. The prime on $T'$ marks the new field, while $g'$ means $dg/dr$.

Each thin circle of the plate is turned rigidly, but neighbouring circles turn by different amounts. The material between them is sheared, and a shear preserves area. This already suggests the answer for heat capacity. To obtain the conductivity as well, the heat equation has to be carried through the map.

**What a general map does to the heat equation**

Multiply the bare equation by a continuous test function $v$ that vanishes at the outer edge, and integrate by parts:

$$\int C_0\,v\,\partial_tT\,dA+\int k_0\,\nabla v\cdot\nabla T\,dA=0 .$$

Let each point $\mathbf x$ move to $\mathbf x'(\mathbf x)$, carrying its values of $T$ and $v$ with it. Define $J_{ij}=\partial x'_i/\partial x_j$. The chain rule gives $\nabla=J^{T}\nabla'$, and areas obey $dA=dA'/\det J$. Hence

$$\int \frac{C_0}{\det J}\,v\,\partial_tT'\,dA'+\int \nabla'v\cdot\frac{k_0JJ^{T}}{\det J}\nabla'T'\,dA'=0 .$$

This is the weak form of a heat equation with

$$k'=\frac{k_0\,JJ^{T}}{\det J},\qquad C'=\frac{C_0}{\det J}.$$

The second formula is energy bookkeeping: if a patch keeps its temperature and its heat content while its area changes, its capacity per volume must change inversely.

Now allow both a radial stretch and a twist, $r'=f(r)$ and $\theta'=\theta+g(r)$, with $f$ increasing. A small displacement has components $(dr,\,r\,d\theta)$ before the map. Afterwards they are

$$dr'=f'\,dr,\qquad r'd\theta'=f\,(g'\,dr+d\theta)=fg'\,dr+\frac fr\,(r\,d\theta).$$

In the orthonormal polar frames at the old and new points, therefore,

$$J=\begin{pmatrix}f'&0\\ fg'&f/r\end{pmatrix},\qquad \det J=\frac{ff'}{r}.$$

The determinant does not contain $g$. Twisting has no effect on capacity, whatever its profile.

Two special cases separate the roles of $f$ and $g$. For a pure stretch, $g=0$, the matrix is diagonal but $C'$ generally differs from $C_0$. A core scaled by $f=\lambda r$ has $J=\lambda I$, so its conductivity stays $k_0$ while its capacity becomes $C_0/\lambda^2$. For a pure twist, $f=r$, the determinant is 1 and the capacity stays $C_0$.

Within this family the second case is the only one that preserves area and joins the exterior. Setting $ff'/r=1$ gives $(f^2)'=2r$, so $f^2=r^2+c$. The condition $f(b)=b$ makes $c=0$, and hence $f=r$.

**The conductivity of the twist**

With $f=r$ and the dimensionless twist strength $\tau=r\,g'(r)$,

$$J=\begin{pmatrix}1&0\\ \tau&1\end{pmatrix},\qquad
k'=k_0\begin{pmatrix}1&\tau\\ \tau&1+\tau^2\end{pmatrix},\qquad C'=C_0 .$$

Where $g$ is constant, $\tau=0$ and the bare plate returns. This covers the core and the exterior, so only the shell $a<r<b$ needs a new material.

The result can be checked without the general map. The gradient components of the new field are

$$\partial_rT'=T_r-g'T_\phi,\qquad \frac1r\partial_\theta T'=\frac{T_\phi}{r},$$

where subscripts denote derivatives of $T(r,\phi,t)$. The heat flux is $\mathbf q'=-k'\nabla T'$. Since $\tau/r=g'$, its radial component is

$$q'_r=-k_0\left(T_r-g'T_\phi+\tau\frac{T_\phi}{r}\right)=-k_0T_r .$$

The off-diagonal term cancels the unwanted contribution of the shear. For the angular component, $\tau g'=\tau^2/r$ gives

$$q'_\theta=-k_0\left[\tau T_r-\tau^2\frac{T_\phi}{r}+(1+\tau^2)\frac{T_\phi}{r}\right]
=-k_0\left(\frac{T_\phi}{r}+\tau T_r\right).$$

In the divergence, $\partial_r$ at fixed $\theta$ acts as $\partial_r-g'\partial_\phi$:

$$\frac1r\partial_r(rq'_r)=-k_0\left[\frac1r(rT_r)_r-g'T_{r\phi}\right],\qquad
\frac1r\partial_\theta q'_\theta=-k_0\left[\frac{T_{\phi\phi}}{r^2}+g'T_{r\phi}\right].$$

The mixed derivatives cancel in the sum, leaving $-k_0\nabla^2T$ at the shifted angle. Energy balance then reads $C'\partial_tT=k_0\nabla^2T$, which is the bare equation if $C'=C_0$.

The interfaces need no special treatment. At $a$ and $b$ the slope $g'$ may jump, and the conductivity with it. But $T'$ is continuous because $g$ is, and $q'_r=-k_0T_r$ does not contain $g'$.

The initial field must be twisted too. A plate that starts at a uniform temperature meets this condition automatically, since twisting a uniform field does nothing. If its edge is then heated, the exterior field of the ideal device equals that of the bare plate at all later times.

**Are both requirements necessary?**

For the capacity, suppose the prescribed $T'$ satisfied the heat equation with the same $k'$ but another capacity $C'$. Subtracting the two equations gives

$$(C'-C_0)\,\partial_tT'=0 .$$

Wherever the temperature changes, $C'=C_0$. In a steady state $\partial_tT'=0$, and capacity has no influence.

For the off-diagonal term, consider a steady field $F(r)e^{i\theta}$, whose real part is the temperature. The edge condition is $F(R)=R$, in units of the applied gradient. Suppose $k_{r\theta}=0$, with positive $k_{rr}$ and $k_{\theta\theta}$ that depend on $r$ alone. Then

$$(r\,k_{rr}F')'=\frac{k_{\theta\theta}}{r}F .$$

The coefficients are real, so the solution regular at the centre is a constant times a real function that starts as $+r$. While this function is positive, the right side is positive. Thus $rk_{rr}F'$ grows from zero, the function rises, and it cannot return to zero. The edge condition then makes the constant real and positive, so the core field points along the applied one. A radially graded shell without $k_{r\theta}$ cannot turn it. The argument does not cover shells whose properties vary with $\theta$.

A finite-element solution agrees. With the full tensor of the example below, the core turns by 90.000°. With $k_{r\theta}$ removed and the diagonal entries kept, it turns by 0.000°.

**What a wrong capacity spoils**

Give the shell a capacity $C(r)$ that differs from $C_0$, and keep $k'$. Undoing the twist moves points along circles and preserves area, so $C(r)$ is unchanged. The problem becomes an isotropic plate with a radially varying capacity. Its decaying modes of first angular order have real radial functions. Restoring the twist multiplies them by $e^{-ig(r)}$, so the core is still turned by $\theta_0$ relative to the exterior.

The turn survives, but the timing and the radial shape of the modes change. With the shell capacity multiplied by 1.5, the computed turn of the slowest mode is 89.999°, but its decay time is 17% longer than in the bare plate. An observer outside could detect the shell by timing, although not in steady state.

With the correct capacity, the bare-plate modes are Bessel functions $J_1(j_nr/R)$, where $j_n$ is the $n$th positive zero of $J_1$. Their decay times are

$$t_n=\frac{C_0R^2}{k_0\,j_n^2}.$$

For the example, $C_0R^2/k_0=(1.65\times10^6)(0.005)^2/14=2.946$ s, and division by $j_1^2=14.68$ gives 0.2007 s. The three slowest decay rates computed with the rotator agree with this formula to within 0.05%. That holds both for a logarithmic and for a linear profile of $g$, so the invariance is not a property of one special twist.

**From a tensor to layers**

The conductivity tensor is symmetric, so it becomes diagonal in suitably rotated axes. "Off-diagonal" refers to the polar frame, and no magnetic or Hall-like effect is involved. Its determinant is $k_0^2(1+\tau^2-\tau^2)=k_0^2$. The principal values can therefore be written $k_0s^2$ and $k_0/s^2$ with $s\ge1$. Equating traces,

$$s^2+\frac1{s^2}=2+\tau^2\quad\Longrightarrow\quad |\tau|=s-\frac1s .$$

Both values are positive, so heat runs down the temperature gradient locally even if $\theta_0=180°$ and the core flux opposes the flux outside.

Let the axis of high conductivity have components $(v_r,v_\theta)$. The first row of the eigenvalue equation is $v_r+\tau v_\theta=s^2v_r$, so

$$\frac{v_\theta}{v_r}=\frac{s^2-1}{\tau}=\operatorname{sgn}(\tau)\,s .$$

For a weak twist $s\to1$, and the axis lies at 45° to the radius, as expected for a small shear. For a strong twist it approaches the circular direction.

Thin layers of two materials A and B, in equal amounts, can supply these values. Along the layers both materials feel the same gradient and their fluxes average. Across the layers they carry the same flux and their gradients average. Thus

$$k_\parallel=\frac{k_A+k_B}{2},\qquad k_\perp=\frac{2k_Ak_B}{k_A+k_B},\qquad k_\parallel k_\perp=k_Ak_B .$$

The determinant condition then fixes the background: $k_0=\sqrt{k_Ak_B}$. If the layers are thin enough to share a local temperature, their stored heat adds, and the shell capacity is $(C_A+C_B)/2$. This mean must equal $C_0$. The two materials need not match each other.

The profile of $g$ is still free. Since $g$ falls from $\theta_0>0$ to zero across the shell,

$$\theta_0=-\int_a^b\frac{\tau}{r}\,dr\le\max|\tau|\,\ln\frac ba .$$

Equality holds for constant $\tau=-\theta_0/\ln(b/a)$, which means $g=\theta_0\ln(b/r)/\ln(b/a)$. At fixed $a$, $b$ and $\theta_0$, this logarithmic twist has the smallest peak anisotropy. It also makes the layer slope $r\,d\theta/dr=-s$ constant, so the layers are logarithmic spirals.

**A silicon and glass rotator**

Take silicon with 140 W/(m K) and 1.7 MJ/(m³ K), and SiO₂ glass with 1.4 W/(m K) and 1.6 MJ/(m³ K). These are rough room-temperature values. The background needs

$$k_0=\sqrt{140\times1.4}=14.0\ \text{W/(m K)},\qquad C_0=\frac{1.7+1.6}{2}=1.65\ \text{MJ/(m³ K)} .$$

The layers give $k_\parallel=70.70$ and $k_\perp=2.772$ W/(m K). Hence $s^2=70.70/14.00=5.05$, $s=2.247$ and $\tau=-(2.247-0.445)=-1.802$. For a turn of $\pi/2$ and a core radius of 1.0 mm,

$$b=a\,e^{\theta_0/|\tau|}=e^{1.571/1.802}\ \text{mm}=2.391\ \text{mm}.$$

The polar components are $k_{rr}=14.00$, $k_{r\theta}=14.00\times(-1.802)=-25.23$ and $k_{\theta\theta}=14.00\,(1+1.802^2)=59.47$ W/(m K). A linear twist between the same radii would need a peak $|\tau|$ of 2.700.

The layers lie at 66° to the radius. From $b$ inward to $a$ each one winds through $s\ln(b/a)=s\theta_0/|\tau|$, or $90°\times2.247/1.802=112°$. The layers therefore wind further than the field turns.

An edge temperature varying as $10\cos\theta$ K about 300 K gives a gradient of $10/5=2$ K/mm. The core has the same gradient, turned by 90°, and a flux of $14\times2000=28$ kW/m².

Real layers have finite width. With $N$ pairs, each layer spans an arc $\pi r/N$, and its perpendicular width is $\pi r/(N\sqrt{1+s^2})$. For $N=60$ this is 21 µm at $a$ and 51 µm at $b$. A steady finite-element calculation that resolves the individual layers gives:

| Pairs | Core turn | Core gradient / applied |
|---|---|---|
| 60 | 89.37° | 0.992 |
| 120 | 89.68° | 0.997 |
| 240 | 89.84° | 0.999 |

The last column contains a small excess from the mesh, which omits a disc of radius $\varepsilon=ae^{-4}$ at the centre and lets no heat through its edge. The core field is then proportional to $r+\varepsilon^2/r$ instead of $r$. At the sampling radius, $0.496a$, this raises the computed ratio by a fraction $\varepsilon^2/r^2=0.0014$. The "core error" in the numerical output contains the same excess. Without it, the core gradient falls short of the applied one by about 0.009, 0.005 and 0.002. This shortfall and the error in angle, 0.63°, 0.32° and 0.16°, both roughly halve with each doubling of $N$. The table uses 24 cells across each layer pair. Finer resolution lowers the 60-pair turn by 0.004°, to 89.365°, so its last digit is uncertain. At $r=1.3b$ the computed first angular harmonic with 60 pairs differs from the bare-plate field by about 0.01%. This difference is discretization error, including about 0.002% from the omitted disc, and should not be read as a disturbance caused by the layers. With no disc omitted and finer resolution across the layers, it falls below 0.001%.

**Heat lost from the faces**

Suppose the plate stands in vacuum with surroundings at 300 K. For small temperature differences, radiation from both faces adds a loss $\ell T$ per volume, with $\ell=2h/H$ and plate thickness $H$. In the weak form this is $\int\ell vT\,dA$, which transforms like the capacity term. Because $\det J=1$, the same $\ell$ serves before and after the twist. If the shell's surface radiates like that of the bare plate, radiation weakens the field as it would there, and the angle survives.

For black faces, an upper estimate, $h=4\sigma T^3=6.12$ W/(m² K) at 300 K, where $\sigma$ is the Stefan–Boltzmann constant. With $q^2=\ell/k_0$ and $H=0.5$ mm,

$$q^2R^2=\frac{2(6.12)(0.005)^2}{14(0.0005)}=0.044 .$$

The steady bare field is proportional to $I_1(qr)\approx\frac{qr}{2}\left(1+\frac{q^2r^2}{8}\right)$, where $I_1$ is the modified Bessel function. Relative to the lossless field, the amplitude at $a$ is thus reduced by about $q^2(R^2-a^2)/8=0.005$. The computed amplitude with the rotator is 0.9948, and the turn remains 90.000°.

**Beside a real plate**

The silicon and glass values are typical of bulk material near room temperature; doped or very thin silicon conducts less. The isotropic background is postulated, and finding a material with both required properties is a real design constraint. Conductivity also varies with temperature. If silicon follows the rough law $k\propto T^{-1.3}$, a uniform rise of 10 K lowers it to 134.2 W/(m K). With glass and background held fixed, the turn becomes 89.21° and the core gradient falls by 1.4%. Of the effects sized here for 60 pairs, this shift of 0.8° is the largest in angle, slightly above the 0.6° from finite layers. A rough interface resistance of $10^{-8}$ m² K/W adds 0.13% to the resistance across the layers at $a$. A glass layer at $b$ equilibrates with a time constant of at most about 0.3 ms, far less than the 200 ms decay, which supports the use of a mean capacity on that time scale.

Miniaturization changes this ranking. Phonons in silicon have widely varying free paths. A rough single value, 0.3 µm, is 1.4% of the layer width at $a$. This understates the size effect, because a large share of the heat in silicon is carried by phonons with free paths of a micrometre or more. Layers 21 to 51 µm wide may therefore already conduct a few per cent less than bulk silicon. A 4% drop costs 0.8° of turn, so this effect can rival those ranked above unless the design uses the conductivity of the actual layers. If every length is reduced a hundredfold with 60 pairs kept, the free path exceeds that width and interfaces add 13% to the cross-layer resistance. Fourier's law with bulk conductivities is then no longer reliable for the layers. The area-preserving property of the twist remains, but the tensor must come from a transport calculation, and the design holds only if an effective local conductivity still exists.

The full set of values is in the numerical output below.

## Values computed for the example and the checks

```
Silicon, glass conductivity (rough): 140, 1.4 W/(m K)
Silicon, glass capacity (rough): 1.7, 1.6 MJ/(m3 K)
Core radius, plate radius: 1.0, 5.0 mm
Plate thickness: 0.5 mm
Mean temperature, edge amplitude: 300, 10 K
Design angle: 90.0 degrees; layer pairs: 60
Background conductivity k0: 14.00 W/(m K)
Background and mean shell capacity: 1.650 MJ/(m3 K)
Conductivity along, across layers: 70.70, 2.772 W/(m K)
Stretch s: 2.2472; twist strength tau: -1.8022 (no unit)
Outer shell radius b: 2.391 mm; b/a: 2.391
Tensor rr, r-theta, theta-theta: 14.00, -25.23, 59.47 W/(m K)
Layer angle from radius: -66.01 degrees
Peak |tau| for a linear twist: 2.700 (no unit)
Core gradient: 2.000 K/mm
Core heat flux: 28.00 kW/m2
Ideal tensor, computed core turn: 90.000 degrees
Slowest first-order decay time, bare plate: 0.20068 s
Same, rotator with unchanged capacity: 0.20068 s
Same, shell capacity times 1.5: 0.23521 s
Turn of that wrong-capacity mode: 89.999 degrees
Turn without off-diagonal term: 0.000 degrees
Resolved 60 pairs: turn 89.37 degrees, relative gradient 0.9921, core error 0.0135
  Exterior first-harmonic error at r=1.3b: 0.00009
Resolved 120 pairs: turn 89.68 degrees, relative gradient 0.9967, core error 0.0065
  Exterior first-harmonic error at r=1.3b: 0.00004
Resolved 240 pairs: turn 89.84 degrees, relative gradient 0.9990, core error 0.0030
  Exterior first-harmonic error at r=1.3b: 0.00001
Black-face radiation coefficient: 6.12 W/(m2 K) per face
With radiation: turn 90.000 degrees, relative core amplitude 0.9948
Silicon conductivity 10 K warmer: 134.2 W/(m K)
Warm silicon: turn 89.21 degrees, relative gradient 0.9858
Layer width at a, b: 21.3, 50.9 micrometres
Interface resistance (rough): 1.0e-08 m2 K/W
Interface/layer resistance at a: 1.30e-03 (no unit)
Silicon phonon free path (rough): 0.3 micrometres
Free path/layer width at a: 0.0141 (no unit)
Glass-layer equilibration time at b: 0.300 ms
```
